# Harmonic aliasing in the phase of a sampled grating

**The result.** A grating image of period $P$ is sampled at $M\ge 3$ equally spaced points per period, and its position is read from the phase of the fundamental. Let one harmonic, of order $M-1$ or $M+1$, alias onto the fundamental with amplitude ratio $r<1$. The position error then has period $P/M$ in the displacement, and its greatest magnitude is
$$e_{\max}=\frac{P}{2\pi}\arcsin r .$$

**The problem.** A sharp chromium grating is imaged with $P=$ 4800 nm and $M=6$. Frame b is taken after the grating has moved by $P/12=$ 400 nm towards larger $x$. The readings below, in counts, are made up for this exercise and rounded to whole counts.

| Sample $j$ | Frame a | Frame b |
|---|---|---|
| 0 | 2674 | 2638 |
| 1 | 2644 | 2656 |
| 2 | 1529 | 2320 |
| 3 | 1327 | 1359 |
| 4 | 1351 | 1346 |
| 5 | 2474 | 1684 |

Each reading has an assumed independent standard deviation $\sigma=$ 2 counts, rounding included. The step has an assumed standard deviation $u_d=$ 2 nm, independent of the readings. Wanted are $r$, the position $s$ in frame a, and $e_{\max}$.

**On “alias onto the fundamental”.** Let the image be symmetric about a maximum of its fundamental, and let $s$ be the position of that maximum. With $u_j=2\pi j/M$ and $\theta=2\pi s/P$, the samples are
$$I_j=A_0+\sum_{k\ge1}A_k\cos k(u_j-\theta),\qquad A_1>0,$$
with real $A_k$. The phase is taken from
$$Z=\frac2M\sum_{j=0}^{M-1}I_j\,e^{-iu_j}.$$
Split each cosine into two exponentials. After multiplication by $e^{-iu_j}$, a term survives the sum over $j$ if its order is a multiple of $M$. Order $k$ therefore contributes $A_ke^{-ik\theta}$ if $k\equiv1$ and $A_ke^{+ik\theta}$ if $k\equiv-1$ modulo $M$, and otherwise nothing. With one aliased harmonic and $q=A_k/A_1$,
$$Z=A_1e^{-i\theta}\left(1+q\,e^{\pm iM\theta}\right),$$
where the upper sign belongs to $k=M-1$ and the lower to $k=M+1$.

**On the sign and period of the error.** The position read is $\hat s=-(P/2\pi)\arg Z$, so
$$\hat s-s=-\frac{P}{2\pi}\arg\left(1+q\,e^{\pm iM\theta}\right).$$
Moving the grating by $P/M$ changes $M\theta$ by $2\pi$ and restores the same error.

**On the arcsine.** Put $r=|q|$; a negative $q$ shifts the angle $\psi$ below by $\pi$. Differentiation gives
$$\frac{d}{d\psi}\arg(1+re^{i\psi})=\frac{r(\cos\psi+r)}{1+2r\cos\psi+r^2}.$$
For $r>0$ the extremes lie at $\cos\psi=-r$, not at $\psi=\pm\pi/2$. There $1+re^{i\psi}=\sqrt{1-r^2}\,\left(\sqrt{1-r^2}\pm ir\right)$, whose argument is $\pm\arcsin r$.

**On the need for a second frame.** Take $M=6$ and let the model image have no harmonic above the sixth. The fifth is then the one harmonic that aliases onto the fundamental. A single $Z$ supplies two real numbers for the three unknowns $A_1$, $A_5$ and $\theta$. The step $P/12$ adds $\pi/6$ to $\theta$, which multiplies the first term of $Z$ by $e^{-i\pi/6}$ and the second by $e^{5i\pi/6}=-e^{-i\pi/6}$. Hence
$$F=\tfrac12\left(Z_a+e^{i\pi/6}Z_b\right)=A_1e^{-i\theta},\qquad G=\tfrac12\left(Z_a-e^{i\pi/6}Z_b\right)=A_5e^{5i\theta}.$$
The two harmonics are separated without any expansion in $r$.

**The inversion in numbers.** The table gives

- $A_1=|F|=$ 800.6 counts and $|A_5|=|G|=$ 69.3 counts;
- $r=|G|/|F|=$ 0.0865;
- $\theta=-\arg F=$ 0.200 rad, hence $s=$ 152.6 nm, modulo $P$.

**On the sign of the fifth harmonic.** In the model, $\kappa=GF^5/|F|^6$ equals $A_5/A_1$ and is real. The data give $\operatorname{Re}\kappa=$ 0.0865, so $A_5>0$. They also give $\operatorname{Im}\kappa=$ 3.0 × 10⁻⁴, which is smaller in magnitude than the standard deviation 0.0011 that follows from the next comment. The data are thus consistent with the symmetry premise.

**On errors of the readings.** The real and imaginary parts of each $Z$ have variance $(4\sigma^2/M^2)\sum_j\cos^2u_j=2\sigma^2/M$ and are uncorrelated. A rotation by $\pi/6$ preserves this. Every component of $F$ and $G$ therefore has variance $\sigma^2/6$, and $F$ and $G$ are uncorrelated because both frames have equal variances. Let $\parallel$ and $\perp$ denote the components of an error along its own phasor and at $+90^\circ$ to it. To first order,
$$\delta r=\frac{\delta G_\parallel-r\,\delta F_\parallel}{A_1},\qquad \delta\theta=-\frac{\delta F_\perp}{A_1},\qquad \delta\operatorname{Im}\kappa=\frac{\delta G_\perp+5r\,\delta F_\perp}{A_1}.$$
The variances are $\sigma^2/(6A_1^2)$ times $1+r^2$, $1$ and $1+25r^2$, respectively.

**On an error of the step.** Let the true step be $P/12+\varepsilon$, and put $\eta=2\pi\varepsilon/P$, $\psi=6\theta$ and $\rho=G/F=re^{i\psi}$, using $A_5>0$. The inversion still assumes $P/12$, so it returns
$$F'=\tfrac12F\left[1+e^{-i\eta}+\rho(1-e^{5i\eta})\right],\qquad G'=\tfrac12F\left[1-e^{-i\eta}+\rho(1+e^{5i\eta})\right].$$
To first order in $\eta$, the ratio $G'/F'$ differs from $\rho$ by
$$\delta\rho=\frac{i\eta}{2}(1+\rho)(1+5\rho).$$
Its component along $\rho$, and the phase of $F'$, give
$$\delta r=\frac{\pi\varepsilon}{P}(1-5r^2)\sin\psi,\qquad \delta s=\frac{\varepsilon}{2}(1+5r\cos\psi).$$

**On the combined uncertainties.** Adding the independent variances,
$$u_r^2=\frac{\sigma^2(1+r^2)}{6A_1^2}+\left[\frac{\pi u_d}{P}(1-5r^2)\sin6\theta\right]^2,$$
$$u_s^2=\left(\frac{P}{2\pi}\right)^2\frac{\sigma^2}{6A_1^2}+\left[\frac{u_d}{2}(1+5r\cos6\theta)\right]^2.$$
For $r$, the readings contribute 0.0010 and the step 0.0012, together $u_r=$ 0.0016. For the position, $u_s=$ 1.4 nm. Differentiating the arcsine gives
$$u_e=\frac{P}{2\pi}\frac{u_r}{\sqrt{1-r^2}}.$$
The inferred greatest error of a single-frame reading is thus $e_{\max}=$ 66.2 nm, with standard deviation $u_e=$ 1.2 nm. These uncertainties rest on the assumed $\sigma$ and $u_d$.

**On averaging positions instead of phasors.** Relative to the inferred $s$, frame a alone has an error of −59.7 nm. Frame b, after subtraction of the step, has an error of 63.5 nm. In the model their mean is
$$-\frac{P}{4\pi}\left[\arg(1+\rho)+\arg(1-\rho)\right]=-\frac{P}{4\pi}\arg(1-\rho^2).$$
The arguments add without a jump of $2\pi$, because for $|\rho|<1$ all three numbers have positive real parts. Here the mean error is 1.91 nm, and its bound over all sampling phases is $(P/4\pi)\arcsin r^2=$ 2.86 nm. The phasor sum $F$ removes this remainder too, since it cancels the fifth harmonic before the argument is taken.